# Scalar-relativistic radial functions near a point nucleus: a numerical check

```python
"""
Result under test: near a point nucleus the regular scalar-relativistic radial
function behaves as g ~ r**(gamma-1), gamma = sqrt(l(l+1) + 1 - (Z alpha)**2).
The Dirac large component has gamma_kappa = sqrt(kappa**2 - (Z alpha)**2);
the two agree only for l = 0.
Symbols (atomic units): c = 1/alpha, E energy without rest energy, V potential,
M = 1 + (E-V)/(2c^2), g radial function, phi = g'/(2Mc), f Dirac small component,
b = Z/(2c^2+E) length scale (the power law is the limit r << b), zeta = Z alpha.
Exponents are measured by integrating in x = ln r from arbitrary starting data:
outward the regular solution takes over, inward the singular one.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

c = 1.0 / const.alpha
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10


def gamma_scalar(l, Z):
    return math.sqrt(l * (l + 1) + 1 - (Z / c) ** 2)


def gamma_dirac(kappa, Z):
    return math.sqrt(kappa ** 2 - (Z / c) ** 2)


def point(Z):
    return lambda r: -Z / r


def screened(Z, length):
    return lambda r: -Z / r * math.exp(-r / length)


def charged_sphere(Z, R):
    return lambda r: -Z / r if r > R else -Z / (2 * R) * (3 - (r / R) ** 2)


def two_mc(r, E, V):
    return 2 * c + (E - V(r)) / c


def scalar_rhs(x, y, l, E, V):
    r = math.exp(x)
    g, phi = y
    m = two_mc(r, E, V)
    return [r * m * phi,
            -2 * phi + (l * (l + 1) / (m * r) + r * (V(r) - E) / c) * g]


def dirac_rhs(x, y, kappa, E, V):
    r = math.exp(x)
    g, f = y
    m = two_mc(r, E, V)
    return [-(kappa + 1) * g + r * m * f,
            (kappa - 1) * f + r * (V(r) - E) / c * g]


def propagate(rhs, label, E, V, r_from, r_to, start):
    sol = solve_ivp(rhs, (math.log(r_from), math.log(r_to)), start,
                    args=(label, E, V), method="DOP853",
                    rtol=1e-11, atol=1e-250)
    assert sol.success
    return sol.y[:, -1]


def start_vector(r, E, V, slope=0.3):
    """g = 1 with an arbitrary logarithmic slope."""
    return [1.0, slope / (r * two_mc(r, E, V))]


def measured_exponent(rhs, label, E, V, radii=(1e-22, 1e-11, 1e-10)):
    """Exponent of g between the last two radii, and the final component ratio."""
    r0, r1, r2 = radii
    y1 = propagate(rhs, label, E, V, r0, r1, start_vector(r0, E, V))
    y2 = propagate(rhs, label, E, V, r1, r2, y1)
    return math.log(abs(y2[0] / y1[0])) / math.log(r2 / r1), y2[1] / y2[0]


INWARD = (1e-10, 1e-19, 1e-20)


def local_exponent(l, E, V, r):
    r0 = 1e-22
    g, phi = propagate(scalar_rhs, l, E, V, r0, r, start_vector(r0, E, V))
    return r * two_mc(r, E, V) * phi / g


# Exact elimination of the Dirac small component, for arbitrary M(r) and V(r)
r_s, k_s, c_s, E_s = sp.symbols("r kappa c E")
g_s, M_s, V_s = (sp.Function(n)(r_s) for n in ("g", "M", "V"))
phi_s = g_s.diff(r_s) / (2 * M_s * c_s)
f_s = phi_s + (k_s + 1) * g_s / (2 * M_s * c_s * r_s)
first_dirac = g_s.diff(r_s) + (k_s + 1) * g_s / r_s - 2 * M_s * c_s * f_s
second_dirac = (f_s.diff(r_s) - (k_s - 1) * f_s / r_s
                - (V_s - E_s) * g_s / c_s)
spin_orbit = (k_s + 1) * M_s.diff(r_s) * g_s / (2 * M_s ** 2 * c_s * r_s)
eliminated = (phi_s.diff(r_s) + 2 * phi_s / r_s
              - (k_s * (k_s + 1) / (2 * M_s * c_s * r_s ** 2)
                 + (V_s - E_s) / c_s) * g_s - spin_orbit)
assert sp.simplify(first_dirac) == 0
assert sp.simplify(second_dirac - eliminated) == 0

# Regular and singular exponents, several charges, energies and a screened potential
worst = 0.0
for Z in (20, 50, 80, 110):
    for E, V in ((-100.0, point(Z)), (5.0, screened(Z, 0.1))):
        for l in (0, 1, 2):
            s, ratio = measured_exponent(scalar_rhs, l, E, V)
            gam = gamma_scalar(l, Z)
            worst = max(worst, abs(s - (gam - 1)))
            assert abs(ratio - (gam - 1) * c / Z) < 1e-5
            s_in, _ = measured_exponent(scalar_rhs, l, E, V, INWARD)
            assert abs(s_in - (-gam - 1)) < 1e-6
assert worst < 1e-6

# Norm integral of r^2 g^2 for the singular s solution: divergent up to Z = 118 only
Z_limit = c * math.sqrt(3) / 2
for Z in (118, 119):
    s_in, _ = measured_exponent(scalar_rhs, 0, 0.0, point(Z), INWARD)
    assert (2 * s_in + 2 <= -1) == (Z < Z_limit)

# Comparison with the Dirac exponents at Z = 80
Z = 80
V80 = point(Z)
rows = []
for l in range(4):
    s, ratio = measured_exponent(scalar_rhs, l, 0.0, V80)
    s_up, _ = measured_exponent(dirac_rhs, -l - 1, 0.0, V80)
    assert abs(s_up - (gamma_dirac(-l - 1, Z) - 1)) < 1e-6
    s_down = None
    if l == 0:
        assert abs(s - s_up) < 1e-6
    else:
        s_down, _ = measured_exponent(dirac_rhs, l, 0.0, V80)
        assert abs(s_down - (gamma_dirac(l, Z) - 1)) < 1e-6
        assert s_down + 0.1 < s < s_up - 0.1
        mean = (l * (s_down + 1) ** 2 + (l + 1) * (s_up + 1) ** 2) / (2 * l + 1)
        assert abs(mean - (s + 1) ** 2) < 1e-5
    rows.append((l, s, gamma_scalar(l, Z) - 1, s_down, s_up, ratio))


# Frobenius series in t = r/b against direct integration at finite radius
def frobenius(l, Z, E, t, terms=80):
    zeta, b, L = Z / c, Z / (2 * c * c + E), l * (l + 1)
    s = gamma_scalar(l, Z) - 1
    A0 = np.array([[0.0, zeta], [L / zeta - zeta, -2.0]])
    y = [np.array([1.0, s / zeta])]
    for n in range(1, terms):
        source = np.zeros(2)
        for k in range(1, n + 1):
            upper = zeta if k == 1 else 0.0
            lower = L / zeta * (-1) ** k - (E * b / c if k == 1 else 0.0)
            source += np.array([upper * y[n - k][1], lower * y[n - k][0]])
        y.append(np.linalg.solve((s + n) * np.eye(2) - A0, source))
    return t ** s * sum(v * t ** n for n, v in enumerate(y))


E_test = -800.0
b_test = Z / (2 * c * c + E_test)
for l in (0, 1, 2):
    ya = propagate(scalar_rhs, l, E_test, V80, 1e-22, 0.05 * b_test,
                   start_vector(1e-22, E_test, V80))
    yb = propagate(scalar_rhs, l, E_test, V80, 0.05 * b_test, 0.5 * b_test, ya)
    sa, sb = frobenius(l, Z, E_test, 0.05), frobenius(l, Z, E_test, 0.5)
    assert abs(yb[0] / ya[0] / (sb[0] / sa[0]) - 1) < 1e-7
    assert abs(yb[1] / yb[0] - sb[1] / sb[0]) < 1e-7


# Scalar-relativistic 1s level by shooting, against the Dirac closed form
def mismatch(E):
    r_match, r_far = 1.0 / Z, 30.0 / Z
    out = propagate(scalar_rhs, 0, E, V80, 1e-15, r_match,
                    start_vector(1e-15, E, V80))
    inn = propagate(scalar_rhs, 0, E, V80, r_far, r_match,
                    start_vector(r_far, E, V80, slope=-Z * r_far))
    return out[1] / out[0] - inn[1] / inn[0]


E_nonrel = -Z ** 2 / 2
E_shoot = brentq(mismatch, 1.2 * E_nonrel, E_nonrel, xtol=1e-8)
E_dirac = c * c * (gamma_dirac(-1, Z) - 1)
assert abs(E_shoot / E_dirac - 1) < 1e-8

# Where the power law ends, and the light-nucleus crossover to r^l
b80, b1 = Z / (2 * c * c), 1 / (2 * c * c)
t_heavy = (1e-3, 1e-2, 1e-1, 1.0)
heavy = {l: [local_exponent(l, 0.0, V80, t * b80) for t in t_heavy]
         for l in (0, 1)}
t_light = (1e-4, 1e-1, 1.0, 10.0, 200.0)
light = [local_exponent(1, 0.0, point(1), t * b1) for t in t_light]
assert abs(light[0] - (math.sqrt(3) - 1)) < 1e-3
assert abs(light[-1] - 1) < 0.02

# A nucleus of finite size restores r^l near its centre, far below its radius
R_ang = 7e-5
V_sphere = charged_sphere(Z, R_ang / BOHR_ANG)
finite = [measured_exponent(scalar_rhs, l, 0.0, V_sphere)[0] for l in (0, 1, 2)]
for l, s in enumerate(finite):
    assert abs(s - l) < 1e-6

print(f"speed of light c = {c:.6f} atomic units")
print(f"Z = {Z}, Z*alpha = {Z / c:.6f}, (Z*alpha)^2 = {(Z / c) ** 2:.6f}")
print(f"largest |measured - formula| exponent, all cases: {worst:.1e}")
print("Z = 80 exponents of g (dimensionless):")
for l, s, formula, s_down, s_up, ratio in rows:
    down = "none" if s_down is None else f"{s_down:.5f}"
    print(f" l={l}: scalar-rel. measured {s:.5f}, formula {formula:.5f}")
    print(f"      Dirac j=l-1/2: {down}, Dirac j=l+1/2: {s_up:.5f}")
    print(f"      starting ratio phi/g = {ratio:.5f}")
print(f"singular s solution non-normalizable up to Z = {Z_limit:.2f}")
print(f"length b at E=0, Z=80: {b80 * BOHR_ANG:.4e} angstrom")
print(f"length 1/Z, Z=80: {BOHR_ANG / Z:.4e} angstrom")
print("local exponent d ln g / d ln r, Z=80, E=0:")
for i, t in enumerate(t_heavy):
    print(f" r/b={t:g}: l=0 {heavy[0][i]:.4f}, l=1 {heavy[1][i]:.4f}")
print(f"length b at E=0, Z=1: {b1 * BOHR_ANG:.4e} angstrom")
print(f"sqrt(3)-1 = {math.sqrt(3) - 1:.5f}")
print("local exponent, Z=1, l=1, E=0:")
for t, s in zip(t_light, light):
    print(f" r/b={t:g}: {s:.4f}")
print(f"1s energy Z=80, scalar-rel. shooting: {E_shoot * HARTREE_EV:.3f} eV")
print(f"1s energy Z=80, Dirac closed form: {E_dirac * HARTREE_EV:.3f} eV")
print(f"1s energy Z=80, nonrelativistic: {E_nonrel * HARTREE_EV:.3f} eV")
print(f"finite nucleus radius: {R_ang:.1e} angstrom, "
      f"R/b = {R_ang / BOHR_ANG / b80:.4f}")
print("exponents near its centre, l=0,1,2: "
      + ", ".join(f"{abs(s):.5f}" for s in finite))
print("every check passed")
```

Printed output:

```
speed of light c = 137.035999 atomic units
Z = 80, Z*alpha = 0.583788, (Z*alpha)^2 = 0.340809
largest |measured - formula| exponent, all cases: 1.9e-08
Z = 80 exponents of g (dimensionless):
 l=0: scalar-rel. measured -0.18809, formula -0.18809
      Dirac j=l-1/2: none, Dirac j=l+1/2: -0.18809
      starting ratio phi/g = -0.32220
 l=1: scalar-rel. measured 0.63070, formula 0.63070
      Dirac j=l-1/2: -0.18809, Dirac j=l+1/2: 0.91290
      starting ratio phi/g = 1.08036
 l=2: scalar-rel. measured 1.58054, formula 1.58054
      Dirac j=l-1/2: 0.91290, Dirac j=l+1/2: 1.94265
      starting ratio phi/g = 2.70739
 l=3: scalar-rel. measured 2.55798, formula 2.55798
      Dirac j=l-1/2: 1.94265, Dirac j=l+1/2: 2.95717
      starting ratio phi/g = 4.38168
singular s solution non-normalizable up to Z = 118.68
length b at E=0, Z=80: 1.1272e-03 angstrom
length 1/Z, Z=80: 6.6147e-03 angstrom
local exponent d ln g / d ln r, Z=80, E=0:
 r/b=0.001: l=0 -0.1883, l=1 0.6308
 r/b=0.01: l=0 -0.1901, l=1 0.6314
 r/b=0.1: l=0 -0.2084, l=1 0.6365
 r/b=1: l=0 -0.4064, l=1 0.6343
length b at E=0, Z=1: 1.4090e-05 angstrom
sqrt(3)-1 = 0.73205
local exponent, Z=1, l=1, E=0:
 r/b=0.0001: 0.7321
 r/b=0.1: 0.7474
 r/b=1: 0.8316
 r/b=10: 0.9589
 r/b=200: 0.9948
1s energy Z=80, scalar-rel. shooting: -96115.843 eV
1s energy Z=80, Dirac closed form: -96115.843 eV
1s energy Z=80, nonrelativistic: -87076.436 eV
finite nucleus radius: 7.0e-05 angstrom, R/b = 0.0621
exponents near its centre, l=0,1,2: 0.00000, 1.00000, 2.00000
every check passed
```
